**Energy of boron from BF2+ broken up before post-acceleration**

The program tests that a B+ fragment formed in the field-free drift arrives with f V1 + V2, while boron in an intact BF2+ ion arrives with f (V1 + V2). Here V1 and V2 are the extraction and post-acceleration voltages, and f is the mass of B+ divided by that of BF2+. Newton's equation is integrated through non-uniform fields, and the program asserts that the resulting energies agree with the formulas, also for BF+ fragments and for break-up inside the second gap. Runs at three extraction voltages assert that the excess energy is (1 − f) V2 each time. Further assertions cover the bending radius in the magnet, the energy limits for randomly sampled three-body break-ups, the loss in a forward collision with a nitrogen molecule, and the attenuation of the beam by gas. The output shows 34.5 keV for the fragment and 11.2 keV for boron in the intact ion. An energy release of 1 eV in the break-up spreads the fragment energy by up to about 118 eV to either side, and 0.32 percent of the ions break up in the drift for the rough gas values chosen.

## Check in Python

```python
"""Break-up of BF2+ between extraction and post-acceleration.

Result under test: a B+ fragment formed in the field-free drift arrives with
    E_frag = f*V1 + V2,
while boron in an intact BF2+ ion arrives with
    E_int = f*(V1 + V2).
V1, V2: extraction and post-acceleration voltages; f = m/M: mass of B+ over
mass of BF2+. Charge is 1, so a drop in volts is an energy gain in eV.
Working units: eV, atomic mass unit u, cm; speeds are in sqrt(eV/u).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Inputs: isotope masses in u, voltages, and rough typical apparatus values
electron = const.m_e / const.atomic_mass
boron_atom, fluorine_atom = 11.009305, 18.998403
m = boron_atom - electron
m_bf = boron_atom + fluorine_atom - electron
M = boron_atom + 2 * fluorine_atom - electron
V1, V2 = 20000.0, 30000.0
extraction_gap, acceleration_gap = 2.0, 30.0      # cm
magnet_radius, drift = 30.0, 100.0                # cm
pressure, temperature = 1e-6, 300.0               # Torr, K
cross_section = 10.0                              # square angstrom
collision_loss = 15.0                             # eV

# Derived formulas
f = m / M
E_frag = f * V1 + V2
E_int = f * (V1 + V2)
excess = (1 - f) * V2
E_bf = f * V1 + m / m_bf * V2


def gap_energy(drop_before):
    """Boron energy when break-up follows a drop inside the second gap."""
    return f * (V1 + drop_before) + V2 - drop_before


def fly(mass, speed, drop, length, start=0.0, stop=None):
    """Integrate Newton's equation in a non-uniform field; return speed."""
    stop = length if stop is None else stop

    def motion(t, y):
        field = drop / length * (1 + 0.6 * np.cos(2 * np.pi * y[0] / length))
        return [y[1], field / mass]

    def leaves(t, y):
        return y[0] - stop

    leaves.terminal = True
    run = solve_ivp(motion, (0, 100), [start, speed], method="DOP853",
                    events=leaves, rtol=1e-10, atol=1e-11, max_step=0.02)
    assert run.status == 1
    return run.y_events[0][0][1]


def kinetic(mass, speed):
    return 0.5 * mass * speed**2


# Motion through both gaps, for the nominal and two other extraction voltages
for extraction in (V1, 10000.0, 40000.0):
    v = fly(M, 0.0, extraction, extraction_gap)
    fragment = kinetic(m, fly(m, v, V2, acceleration_gap))
    intact = kinetic(m, fly(M, v, V2, acceleration_gap))
    assert abs(fragment - intact - excess) < 0.1
    if extraction == V1:
        v1, fragment_run, intact_run = v, fragment, intact
assert abs(kinetic(m, v1) - f * V1) < 0.1
assert abs(fragment_run - E_frag) < 0.1
assert abs(intact_run - E_int) < 0.1

# Boron carried to the target inside a BF+ fragment
bf_run = kinetic(m, fly(m_bf, v1, V2, acceleration_gap))
assert abs(bf_run - E_bf) < 0.1
assert f * V1 < E_int < E_bf < E_frag

# Break-up at several places inside the acceleration gap
for place in (0.2, 0.5, 0.8):
    x = place * acceleration_gap
    v_break = fly(M, v1, V2, acceleration_gap, stop=x)
    drop_before = kinetic(M, v_break) - kinetic(M, v1)
    v_end = fly(m, v_break, V2, acceleration_gap, start=x)
    assert abs(kinetic(m, v_end) - gap_energy(drop_before)) < 0.2
    assert E_int < kinetic(m, v_end) < E_frag

# Half turn in the magnet, whose field is set to bend BF2+ on its radius
magnet_field = M * v1 / magnet_radius


def orbit_radius(mass):
    def motion(t, y):
        turn = magnet_field / mass
        return [y[2], y[3], -turn * y[3], turn * y[2]]

    def half_turn(t, y):
        return y[0]

    half_turn.terminal, half_turn.direction = True, -1
    run = solve_ivp(motion, (0, 100), [0, 0, v1, 0], method="DOP853",
                    events=half_turn, rtol=1e-10, atol=1e-11, max_step=0.02)
    assert run.status == 1
    return run.y_events[0][0][1] / 2


parent_radius, fragment_radius = orbit_radius(M), orbit_radius(m)
assert abs(parent_radius - magnet_radius) < 1e-4
assert abs(fragment_radius - f * magnet_radius) < 1e-4

# Energy release: random three-body break-ups, plus the two extreme ones
rng = np.random.default_rng(4)
p_first = rng.normal(size=(200000, 3))
p_second = rng.normal(size=(200000, 3))
extremes = np.array([[0.0, 0.0, 1.0], [0.0, 0.0, -1.0]])
p_first = np.vstack([p_first, extremes])
p_second = np.vstack([p_second, extremes])
p_boron = -(p_first + p_second)
energy_sum = (np.sum(p_boron**2, axis=1) / (2 * m)
              + np.sum(p_first**2 + p_second**2, axis=1)
              / (2 * fluorine_atom))
release_rows = []
for release in (1.0, 4.0):
    scale = np.sqrt(release / energy_sum)
    velocity = p_boron * scale[:, None] / m
    velocity[:, 2] += v1
    sampled = 0.5 * m * np.sum(velocity**2, axis=1)
    swing = 2 * np.sqrt(f * V1 * (1 - f) * release)
    centre = f * V1 + (1 - f) * release
    assert abs(sampled.max() - centre - swing) < 0.1
    assert abs(sampled.min() - centre + swing) < 0.1
    release_rows.append((release, swing, centre - swing + V2,
                         centre + swing + V2))

# Forward collision with a nitrogen molecule at rest, solved from the balances
nitrogen = 28.006
v_exact = np.sqrt(2 * V1 / M)


def energy_balance(transfer):
    after = kinetic(M, v_exact - transfer / M)
    recoil = transfer**2 / (2 * nitrogen)
    return V1 - after - recoil - collision_loss


transfer = brentq(energy_balance, 0, 3 * collision_loss / v_exact)
slowed_boron = kinetic(m, v_exact - transfer / M)
boron_loss = f * collision_loss
assert abs(f * V1 - slowed_boron - boron_loss) < 0.01

# Fraction of the beam broken by residual gas in the drift
density = pressure * const.torr / (const.k * temperature)       # per m^3
opacity = density * cross_section * const.angstrom**2 * drift * 0.01
broken = -np.expm1(-opacity)
slabs = 100000
survivors = np.prod(np.full(slabs, 1 - opacity / slabs))
assert abs(1 - survivors - broken) < 1e-6 * broken

# The rounded claims of the problem
assert abs(E_frag - 34500) < 50 and abs(E_int - 11200) < 50

print(f"extraction voltage V1: {V1:.0f} V")
print(f"post-acceleration voltage V2: {V2:.0f} V")
print(f"mass of B+: {m:.4f} u")
print(f"mass of BF+: {m_bf:.4f} u")
print(f"mass of BF2+: {M:.4f} u")
print(f"mass fraction f: {f:.5f}")
print(f"mass fraction from whole numbers 11/49: {11 / 49:.5f}")
speed_si = v_exact * np.sqrt(const.e / const.atomic_mass)
print(f"beam speed in the drift: {speed_si / 1000:.1f} km/s")
print(f"boron energy after break-up, f V1: {f * V1:.0f} eV")
print(f"B+ fragment at target: {E_frag:.0f} eV = {E_frag / 1000:.1f} keV")
print(f"same, by integrated motion: {fragment_run:.0f} eV")
print(f"same, with 11/49: {11 / 49 * V1 + V2:.0f} eV")
print(f"boron of intact ion: {E_int:.0f} eV = {E_int / 1000:.1f} keV")
print(f"same, by integrated motion: {intact_run:.0f} eV")
print(f"same, with 11/49: {11 / 49 * (V1 + V2):.0f} eV")
print(f"excess energy (1 - f) V2: {excess:.0f} eV")
print(f"ratio of fragment to intended energy: {E_frag / E_int:.2f}")
print(f"boron carried in BF+ at target: {E_bf:.0f} eV")
print(f"neutral boron at target: {f * V1:.0f} eV")
print(f"break-up at half the second drop: {gap_energy(V2 / 2):.0f} eV")
print(f"magnet radius for BF2+: {parent_radius:.1f} cm")
print(f"magnet radius for B+ from drift before it: {fragment_radius:.1f} cm")
for release, swing, low, high in release_rows:
    print(f"energy release {release:.0f} eV: swing +/- {swing:.0f} eV, "
          f"B+ at target {low:.0f} to {high:.0f} eV")
print(f"collision loss of the molecule: {collision_loss:.0f} eV")
print(f"resulting loss for boron: {boron_loss:.1f} eV")
print(f"gas pressure: {pressure:.0e} Torr")
print(f"gas temperature: {temperature:.0f} K")
print(f"gas density: {density * 1e-6:.2e} per cm3")
print(f"break-up cross section: {cross_section:.0f} square angstrom")
print(f"drift length: {drift:.0f} cm")
print(f"fraction of ions broken in the drift: {100 * broken:.2f} percent")
print("every check passed")
```

Output:

```
extraction voltage V1: 20000 V
post-acceleration voltage V2: 30000 V
mass of B+: 11.0088 u
mass of BF+: 30.0072 u
mass of BF2+: 49.0056 u
mass fraction f: 0.22464
mass fraction from whole numbers 11/49: 0.22449
beam speed in the drift: 280.6 km/s
boron energy after break-up, f V1: 4493 eV
B+ fragment at target: 34493 eV = 34.5 keV
same, by integrated motion: 34493 eV
same, with 11/49: 34490 eV
boron of intact ion: 11232 eV = 11.2 keV
same, by integrated motion: 11232 eV
same, with 11/49: 11224 eV
excess energy (1 - f) V2: 23261 eV
ratio of fragment to intended energy: 3.07
boron carried in BF+ at target: 15499 eV
neutral boron at target: 4493 eV
break-up at half the second drop: 22863 eV
magnet radius for BF2+: 30.0 cm
magnet radius for B+ from drift before it: 6.7 cm
energy release 1 eV: swing +/- 118 eV, B+ at target 34376 to 34612 eV
energy release 4 eV: swing +/- 236 eV, B+ at target 34260 to 34732 eV
collision loss of the molecule: 15 eV
resulting loss for boron: 3.4 eV
gas pressure: 1e-06 Torr
gas temperature: 300 K
gas density: 3.22e+10 per cm3
break-up cross section: 10 square angstrom
drift length: 100 cm
fraction of ions broken in the drift: 0.32 percent
every check passed
```
